**SCAN exchange and the Hartree energy of stretched H2+**

The program examines the fixed-density error \(\Delta=U+E_x+E_c\) of SCAN for one electron, where \(U\) is the Hartree energy, \(E_x\) the exchange energy, \(E_c\) the correlation energy and \(R\) the proton separation. It asserts that \(E_c\) vanishes for the polarized orbital but not for the same hydrogen orbital doubly occupied, and that a complex orbital has the predicted excess kinetic energy density. SCAN exchange is compared with libxc, and the Gaussian-basis energies of H2+ with a diagonalization in prolate spheroidal coordinates. Further assertions cover the large-\(R\) law \(\Delta\to\Delta_\infty+1/(4R)\) at 8 Å and the bounds on the scaling of exchange with fractional occupation. The output gives \(\Delta_\infty=-2.47\) eV for frozen half-atoms, while \(\Delta\) is \(-0.14\) eV at 1.06 Å and \(-2.02\) eV at 8 Å. The relaxed SCAN energy falls from 5 to 8 Å, where the exact energy rises. An on-site Hubbard strength of 9.88 eV cancels \(\Delta_\infty\) but leaves 0.45 eV at 8 Å if the electron stays equally shared between the protons; with this term, that is no longer the lowest state.

## Check in Python

```python
"""
Result under test: SCAN correlation vanishes for a real one-electron orbital,
but SCAN exchange does not cancel the Hartree energy U of stretched H2+.
At large proton separation R the fixed-density error U + Ex tends to
    limit_error + 1/(4R),  limit_error = 5/32 + 2 Ex[n_H/2] < 0  (hartree).
Symbols: n density, s reduced gradient, q fraction of an electron on an atom,
n_H density of the hydrogen atom, Ex and Ec exchange and correlation energy.
Internal units are atomic units; printed energies are in eV, lengths in angstrom.
"""
import numpy as np
import sympy as sp
from numpy.polynomial import laguerre, legendre
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import minimize
from pyscf import gto, dft, ao2mo

EV = physical_constants["Hartree energy in eV"][0]
ANG = physical_constants["Bohr radius"][0] * 1e10
H0X, A1 = 1.174, 4.9479      # SCAN exchange parameters for single-orbital regions


def single_orbital_exchange(n, grad_n):
    """SCAN exchange energy density of a fully polarized single-orbital density,
    and the logarithmic slope d ln F / d ln s of its enhancement factor."""
    total = 2.0 * n
    s = 2.0 * grad_n / (2.0 * (3.0 * np.pi**2)**(1 / 3) * total**(4 / 3))
    x = A1 / np.sqrt(np.maximum(s, 1e-4))
    enhancement = -H0X * np.expm1(-x)
    density = -0.375 * (3 / np.pi)**(1 / 3) * total**(4 / 3) * enhancement
    return density, -x / (2.0 * np.expm1(x))


def atom_exchange(q):
    """Ex of q times the exact hydrogen density, by radial quadrature."""
    def integrand(r):
        n = q * np.exp(-2 * r) / np.pi
        return 4 * np.pi * r * r * single_orbital_exchange(n, 2 * n)[0]
    return quad(integrand, 0, 40, limit=300, epsabs=1e-11)[0]


def spheroidal_energy(R):
    """Electronic ground-state energy of H2+ in prolate spheroidal coordinates."""
    a, decay, nx, ny = R / 2, 0.6 * R + 0.3, 12, 14
    u, wu = laguerre.laggauss(40)
    xi, wx = 1 + u / (2 * decay), wu / (2 * decay)
    X = laguerre.lagvander(u, nx - 1)
    dX = laguerre.lagvander(u, nx - 2) @ laguerre.lagder(np.eye(nx))
    dX = 2 * decay * (dX - X / 2)
    eta, wy = legendre.leggauss(40)
    top = 2 * ny - 2
    Y = legendre.legvander(eta, top)[:, ::2]
    dY = (legendre.legvander(eta, top - 1) @ legendre.legder(np.eye(top + 1)))[:, ::2]

    def matrix(f, weight):
        return f.T @ (f * weight[:, None])
    x0, y0 = matrix(X, wx), matrix(Y, wy)
    overlap = a**3 * (np.kron(matrix(X, wx * xi**2), y0)
                      - np.kron(x0, matrix(Y, wy * eta**2)))
    kinetic = a / 2 * (np.kron(matrix(dX, wx * (xi**2 - 1)), y0)
                       + np.kron(x0, matrix(dY, wy * (1 - eta**2))))
    attraction = -2 * a**2 * np.kron(matrix(X, wx * xi), y0)
    return eigh(kinetic + attraction, overlap, eigvals_only=True)[0]


BASIS = [[l, [start * ratio**i, 1.0]]
         for l, count, start, ratio in ((0, 13, 0.04, 2.4), (1, 5, 0.10, 2.5),
                                        (2, 2, 0.30, 3.0))
         for i in range(count)]


class OneElectron:
    """One electron in the field of one or two protons, totally symmetric orbital."""

    def __init__(self, R=None):
        if R is None:
            atoms, charge, self.repulsion = [["H", (0, 0, 0)]], 0, 0.0
        else:
            atoms = [["H", (0, 0, -R / 2)], ["H", (0, 0, R / 2)]]
            charge, self.repulsion = 1, 1 / R
        mol = gto.M(atom=atoms, basis={"H": BASIS}, charge=charge, spin=1,
                    unit="Bohr", symmetry=True, verbose=0)
        self.mol = mol
        block = mol.symm_orb[0]
        core = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
        self.levels, v = eigh(block.T @ core @ block,
                              block.T @ mol.intor("int1e_ovlp") @ block)
        self.orbitals = block @ v
        m = len(self.levels)
        eri = mol.intor("int2e", aosym="s8")
        self.coulomb = ao2mo.kernel(eri, self.orbitals,
                                    compact=False).reshape(m * m, m * m)
        self.grids = dft.gen_grid.Grids(mol)
        self.grids.atom_grid = (70, 302)
        self.grids.prune = None
        self.grids.build()
        ao = dft.numint.eval_ao(mol, self.grids.coords, deriv=1)
        values = np.array([component @ self.orbitals for component in ao])
        keep = values[0][:, 0]**2 > 1e-12
        self.values = values[:, keep]
        self.weights = self.grids.weights[keep]
        self.ground = np.eye(m)[0]
        self.norm = self.weights @ self.values[0][:, 0]**2

    def hartree(self, c):
        pair = np.outer(c, c).ravel()
        potential = (self.coulomb @ pair).reshape(len(c), len(c))
        return 0.5 * c @ potential @ c, 2 * potential @ c

    def exchange(self, c):
        phi, gx, gy, gz = (component @ c for component in self.values)
        slope2 = gx**2 + gy**2 + gz**2 + 1e-30
        phi = np.where(np.abs(phi) < 1e-12, 1e-12, phi)
        k, L = single_orbital_exchange(phi**2, 2 * np.abs(phi) * np.sqrt(slope2))
        k = k * self.weights
        gradient = (k * (8 / 3 * (1 - L) + L) / phi) @ self.values[0]
        for g, component in zip((gx, gy, gz), self.values[1:]):
            gradient = gradient + (k * L * g / slope2) @ component
        return k.sum(), gradient

    def libxc(self, name, double=False):
        """Energy from the library; double=True fills both spins of the orbital."""
        c = self.orbitals[:, 0]
        up = np.outer(c, c)
        down = up if double else np.zeros_like(up)
        return dft.numint.NumInt().nr_uks(self.mol, self.grids, name,
                                          np.array([up, down]))[1]

    def relax(self):
        """Minimum of the SCAN total energy over the orbital."""
        scale = 1 / np.sqrt(self.levels - self.levels[0] + 0.5)

        def objective(z):
            y = scale * z
            length = np.linalg.norm(y)
            c = y / length
            eh, gh = self.hartree(c)
            ex, gx = self.exchange(c)
            g = 2 * self.levels * c + gh + gx
            energy = self.levels @ c**2 + eh + ex + self.repulsion
            return energy, scale * (g - c * (c @ g)) / length
        result = minimize(objective, self.ground / scale, jac=True, method="BFGS",
                          options={"gtol": 1e-6, "maxiter": 80})
        assert np.max(np.abs(result.jac)) < 1e-4
        direction = np.random.default_rng(1).normal(size=len(scale))
        for sign in (-1, 1):
            assert objective(result.x + sign * 0.01 * direction)[0] > result.fun - 1e-8
        return result.fun


# A complex orbital carries an excess kinetic energy density n |grad phase|^2 / 2.
x, y, z = sp.symbols("x y z", real=True)
radius = sp.sqrt(x**2 + y**2 + z**2)
psi = (x + sp.I * y) * sp.exp(-radius / 2)
dens = (x**2 + y**2) * sp.exp(-radius)
tau = sum(sp.diff(psi, v) * sp.conjugate(sp.diff(psi, v)) for v in (x, y, z)) / 2
tau_w = sum(sp.diff(dens, v)**2 for v in (x, y, z)) / (8 * dens)
point = {x: 0.7, y: -0.4, z: 0.9}
excess = complex(sp.N((tau - tau_w).subs(point))).real
phase_term = float((dens / (2 * (x**2 + y**2))).subs(point))
assert excess > 0.01 and abs(excess - phase_term) < 1e-10

# Hydrogen atom: near-perfect cancellation, and the role of spin polarization.
atom = OneElectron()
atom_u = atom.hartree(atom.ground)[0]
atom_x = atom.exchange(atom.ground)[0]
atom_c = atom.libxc(",MGGA_C_SCAN")
double_c = atom.libxc(",MGGA_C_SCAN", double=True)
atom_scan = atom.relax()
assert abs(atom.levels[0] + 0.5) < 1e-4
assert abs(atom_u - 5 / 16) < 2e-4
assert abs(atom_x - atom_exchange(1.0)) < 2e-4
assert abs(atom_x + atom_u) < 5e-4
assert abs(atom_c) < 1e-5 and double_c < -0.005

# Fractional atoms: exchange scaling lies between powers 4/3 and 3/2, not 2.
full_x = atom_exchange(1.0)
for q in (0.1, 0.25, 0.5, 0.75):
    ratio = atom_exchange(q) / full_x
    assert q**1.5 < ratio < q**(4 / 3)
    assert ratio > q**2
half_x = atom_exchange(0.5)
kept = 2 * half_x / full_x
limit_error = 5 / 32 + 2 * half_x
assert limit_error < 0

# H2+ from near its minimum to large separation.
distances = (1.06, 2.0, 3.0, 5.0, 8.0)
rows, basis_errors = {}, []
for d in distances:
    R = d / ANG
    system = OneElectron(R)
    assert abs(system.norm - 1) < 2e-4
    reference = spheroidal_energy(R)
    basis_errors.append(system.levels[0] - reference)
    assert -1e-6 < basis_errors[-1] < 1e-3
    U = system.hartree(system.ground)[0]
    Ex = system.exchange(system.ground)[0]
    Ec = system.libxc(",MGGA_C_SCAN")
    assert abs(Ex - system.libxc("MGGA_X_SCAN,")) < 1e-4
    assert abs(Ec) < 1e-5
    fixed = system.levels[0] + 1 / R + U + Ex
    relaxed = system.relax()
    assert relaxed <= fixed + 1e-8
    rows[d] = dict(R=R, U=U, Ex=Ex, Ec=Ec, error=U + Ex + Ec,
                   exact=reference + 1 / R + 0.5,
                   scan=relaxed - atom_scan, lowering=relaxed - fixed)

far, mid, near = rows[8.0], rows[5.0], rows[1.06]
R = far["R"]
assert abs(spheroidal_energy(R) - (-0.5 - 1 / R - 9 / (4 * R**4))) < 1e-5
total = {d: spheroidal_energy(d / ANG) + ANG / d for d in (1.00, 1.06, 1.12)}
assert total[1.06] < total[1.00] and total[1.06] < total[1.12]
assert abs(far["U"] - (5 / 32 + 1 / (4 * R))) < 5e-4
assert abs(far["Ex"] - 2 * half_x) < 5e-4
assert abs(far["error"] - (limit_error + 1 / (4 * R))) < 7e-4
assert abs(far["Ex"] - mid["Ex"]) < 0.3 * abs(far["U"] - mid["U"])
assert abs(near["error"]) < 0.25 * abs(far["error"])
assert far["scan"] < mid["scan"] < 0 and far["exact"] > mid["exact"]

# On-site Hubbard term (strength/2) sum q(1-q), fitted only to the R -> infinity limit.
hubbard = -4 * limit_error
residual_far = far["error"] + hubbard / 4
quarter_error = 5 / 16 * 0.25**2 + atom_exchange(0.25)
residual_quarter = quarter_error + hubbard / 2 * 0.25 * 0.75
assert abs(residual_far - 1 / (4 * R)) < 7e-4
assert quarter_error < 0 and abs(residual_quarter) > 1e-4

print(f"Hartree energy in eV: {EV:.6f}; Bohr radius in angstrom: {ANG:.6f}")
print(f"SCAN single-orbital exchange parameters (no unit): {H0X}, {A1}")
print("Hydrogen atom, fixed density")
print(f"  Hartree energy U:                 {atom_u * EV:9.4f} eV")
print(f"  SCAN exchange Ex:                 {atom_x * EV:9.4f} eV")
print(f"  SCAN correlation Ec:              {atom_c * EV:9.1e} eV")
print(f"  error U+Ex+Ec:                    {(atom_u + atom_x + atom_c) * EV:9.4f} eV")
print(f"  Ec, same orbital doubly occupied: {double_c * EV:9.4f} eV")
print(f"  relaxed SCAN total energy:        {atom_scan * EV:9.4f} eV")
print(f"  exact total energy:               {-0.5 * EV:9.4f} eV")
print("H2+, fixed density (R in angstrom, energies in eV)")
print("     R         U        Ex        Ec   U+Ex+Ec    1/(4R)")
for d, row in rows.items():
    print(f"  {d:4.2f} {row['U'] * EV:9.4f} {row['Ex'] * EV:9.4f} "
          f"{row['Ec'] * EV:9.1e} {row['error'] * EV:9.4f} {EV / (4 * row['R']):9.4f}")
print("H2+ energy relative to H + H+ (R in angstrom, energies in eV)")
print("     R     exact  SCAN relaxed  lowering by relaxation")
for d, row in rows.items():
    print(f"  {d:4.2f} {row['exact'] * EV:9.4f} {row['scan'] * EV:13.4f} "
          f"{row['lowering'] * EV:12.4f}")
print(f"Largest Gaussian-basis energy error: {max(basis_errors) * EV * 1000:.2f} meV")
print("Limit of infinite separation, frozen half-atoms")
print(f"  Hartree energy:                   {5 / 32 * EV:9.4f} eV")
print(f"  SCAN exchange:                    {2 * half_x * EV:9.4f} eV")
print(f"  error:                            {limit_error * EV:9.4f} eV")
print(f"  error in atomic units:            {limit_error:9.5f} hartree")
print(f"  fraction of atomic exchange kept: {kept:9.4f} (exact: {0.5:.4f})")
print(f"  bounds on that fraction:          {2**-0.5:9.4f} to {2**(-1 / 3):.4f}")
print(f"  effective scaling power of Ex:    {1 - np.log2(kept):9.4f}")
print(f"Hubbard strength cancelling the limit error: {hubbard * EV:.4f} eV")
print(f"  error left at 8 angstrom:         {residual_far * EV:9.4f} eV")
print(f"  atom with q=1/4, error before:    {quarter_error * EV:9.4f} eV")
print(f"  atom with q=1/4, error after:     {residual_quarter * EV:9.4f} eV")
print("ALL CHECKS PASSED")
```

Output:

```
Hartree energy in eV: 27.211386; Bohr radius in angstrom: 0.529177
SCAN single-orbital exchange parameters (no unit): 1.174, 4.9479
Hydrogen atom, fixed density
  Hartree energy U:                    8.5035 eV
  SCAN exchange Ex:                   -8.5035 eV
  SCAN correlation Ec:               -2.5e-10 eV
  error U+Ex+Ec:                       0.0000 eV
  Ec, same orbital doubly occupied:   -0.9576 eV
  relaxed SCAN total energy:         -13.6104 eV
  exact total energy:                -13.6057 eV
H2+, fixed density (R in angstrom, energies in eV)
     R         U        Ex        Ec   U+Ex+Ec    1/(4R)
  1.06    8.9929   -9.1292  -1.3e-10   -0.1363    3.3961
  2.00    6.4045   -6.9614  -1.8e-10   -0.5569    1.8000
  3.00    5.3984   -6.4919  -2.3e-10   -1.0936    1.2000
  5.00    4.9545   -6.6801  -3.0e-10   -1.7257    0.7200
  8.00    4.7019   -6.7195  -3.4e-10   -2.0176    0.4500
H2+ energy relative to H + H+ (R in angstrom, energies in eV)
     R     exact  SCAN relaxed  lowering by relaxation
  1.06   -2.7928       -2.9411      -0.0172
  2.00   -1.4230       -2.0585      -0.0838
  3.00   -0.4152       -1.6436      -0.1410
  5.00   -0.0233       -1.8703      -0.1265
  8.00   -0.0013       -2.1331      -0.1190
Largest Gaussian-basis energy error: 1.46 meV
Limit of infinite separation, frozen half-atoms
  Hartree energy:                      4.2518 eV
  SCAN exchange:                      -6.7210 eV
  error:                              -2.4692 eV
  error in atomic units:             -0.09074 hartree
  fraction of atomic exchange kept:    0.7904 (exact: 0.5000)
  bounds on that fraction:             0.7071 to 0.7937
  effective scaling power of Ex:       1.3394
Hubbard strength cancelling the limit error: 9.8770 eV
  error left at 8 angstrom:            0.4516 eV
  atom with q=1/4, error before:      -0.7940 eV
  atom with q=1/4, error after:        0.1319 eV
ALL CHECKS PASSED
```
